# Electronic current induced by nuclear motion

## Premises and statement

**Conventions.** One electron of mass $m$ and charge $-e$ has the Hamiltonian

$$H(R)=-\frac{\hbar^2}{2m}\nabla^2+V(\mathbf r,R),$$

where $V$ is real, acts by multiplication and is smooth in $\mathbf r$ and $R$. The nuclear coordinate $R(t)$ is a prescribed function of time, with velocity $\dot R$. The electron moves in a finite region with periodic or hard-wall boundaries that do not depend on $R$. The spectrum is then discrete, and the eigenfunctions $\phi_n(\mathbf r;R)$, with energies $E_n(R)$, can be taken real and orthonormal. The lowest level is nondegenerate, with gap $\Delta=E_1-E_0>0$, and $\phi_0$ is chosen smooth in $R$. Its density is $\rho=\phi_0^2$. The probability current of a state $\psi$ is

$$\mathbf j=\frac{\hbar}{m}\,\mathrm{Im}\,(\psi^*\nabla\psi),$$

and the electric current is $-e\,\mathbf j$.

**What the Born–Oppenheimer state lacks.** For $\psi=e^{i\theta(t)}\phi_0$ the product $\psi^*\nabla\psi$ is real, so $\mathbf j=0$. Yet the density changes at the rate $\dot R\,\partial_R\rho$. This state therefore violates the continuity equation at first order in $\dot R$, and the missing current has to come from a correction of that order.

**The result.** To first order in the velocity, and apart from a phase independent of position, the state is $\psi=\phi_0+i\chi$. The function $\chi$ is real and solves

$$(H-E_0)\chi=\hbar\dot R\,\partial_R\phi_0,\qquad\langle\phi_0|\chi\rangle=0.\tag{1}$$

It gives the current

$$\mathbf j=\frac{\hbar}{m}\,(\phi_0\nabla\chi-\chi\nabla\phi_0),\tag{2}$$

which obeys

$$\nabla\cdot\mathbf j=-\dot R\,\partial_R\rho.\tag{3}$$

## Route 1: expansion in the slowness of the motion

**The small parameter.** Fix a path $R(s)$ with $0\le s\le s_f$ and traverse it as $s=\varepsilon t$. Lowering $\varepsilon$ slows the motion without shortening the path. Remove the dynamical phase by writing

$$\psi=\exp\Big[-\frac{i}{\hbar}\int_0^tE_0\,dt'\Big]\,\Phi .$$

The Schrödinger equation becomes $i\hbar\varepsilon\,\partial_s\Phi=(H-E_0)\Phi$. Inserting $\Phi=\Phi_0+\varepsilon\Phi_1+\varepsilon^2\Phi_2+\dots$ and comparing powers gives

$$(H-E_0)\Phi_0=0,\qquad(H-E_0)\Phi_{p+1}=i\hbar\,\partial_s\Phi_p.\tag{4}$$

Since $E_0$ is nondegenerate, the first equation gives $\Phi_0=a(s)\phi_0$.

**When the next equation can be solved.** The operator $H-E_0$ annihilates $\phi_0$. On the functions orthogonal to $\phi_0$ it has an inverse of norm $1/\Delta$. Each step of (4) is therefore solvable if and only if its right side is orthogonal to $\phi_0$:

$$\langle\phi_0|\partial_s\Phi_p\rangle=0.\tag{5}$$

**Why no Berry phase appears.** For $p=0$, condition (5) reads

$$\frac{da}{ds}+a\,\frac{dR}{ds}\,\langle\phi_0|\partial_R\phi_0\rangle=0.$$

For a real normalised function, $\langle\phi_0|\partial_R\phi_0\rangle=\tfrac12\partial_R\langle\phi_0|\phi_0\rangle=0$. The Berry connection vanishes, $a$ is constant, and we set $a=1$.

**Why the correction is imaginary.** The equation for $\Phi_1$ is now

$$(H-E_0)\Phi_1=i\hbar\,\frac{dR}{ds}\,\partial_R\phi_0 .$$

The operator is real and the source is purely imaginary. The general solution is thus $\Phi_1=i\chi_1+b(s)\phi_0$, where $\chi_1$ is real, orthogonal to $\phi_0$, and satisfies $(H-E_0)\chi_1=\hbar\,(dR/ds)\,\partial_R\phi_0$. Put $\chi=\varepsilon\chi_1$ and use $\varepsilon\,dR/ds=\dot R$. This is equation (1). The norm of the inverse also gives

$$\|\chi\|\le\frac{\hbar|\dot R|}{\Delta}\,\|\partial_R\phi_0\|.\tag{6}$$

**What becomes of the component along $\phi_0$.** The coefficient $b$ is fixed one order later. Condition (5) with $p=1$ gives

$$\frac{db}{ds}=-i\,\langle\phi_0|\partial_s\chi_1\rangle .$$

The bracket is real, so with $b(0)=0$ the coefficient stays purely imaginary. Hence

$$\Phi=e^{\varepsilon b}\,(\phi_0+i\chi)+O(\varepsilon^2),$$

and $e^{\varepsilon b}$ is a phase independent of position. It records the earlier motion but drops out of the density and the current. What remains depends on the instantaneous $R$ and $\dot R$.

**Why the series describes a solution.** The motion lasts a time $s_f/\varepsilon$, so a small error in the equation could accumulate. Truncate the series after $\Phi_2$, taken orthogonal to $\phi_0$. By (4), the truncated sum satisfies the Schrödinger equation up to a residual $i\hbar\varepsilon^3\partial_s\Phi_2$. The evolution is unitary, so the distance between the truncated sum and a solution grows at a rate of at most $\varepsilon^3\|\partial_s\Phi_2\|$. Over the whole path it grows by at most

$$\varepsilon^2\int_0^{s_f}\|\partial_s\Phi_2\|\,ds .$$

A solution that starts as $\phi_0+i\chi$ therefore keeps this form, up to a phase and an error of order $\varepsilon^2$ in norm.

**The current is of first order, the change of density of second.** For real $\phi_0$ and $\chi$,

$$\mathrm{Im}\,[(\phi_0-i\chi)\nabla(\phi_0+i\chi)]=\phi_0\nabla\chi-\chi\nabla\phi_0,$$

which is equation (2). In $|\phi_0+i\chi|^2=\rho+\chi^2$ the cross terms cancel. The correction thus supplies a current while leaving the density unchanged at first order.

**Where the potential drops out.** In the divergence of (2) the terms $\nabla\phi_0\cdot\nabla\chi$ cancel, leaving

$$\nabla\cdot\mathbf j=\frac{\hbar}{m}\,(\phi_0\nabla^2\chi-\chi\nabla^2\phi_0).$$

Multiply (1) by $\phi_0$ and subtract $\chi\,(H-E_0)\phi_0=0$. Because $V-E_0$ acts by multiplication, it cancels at each point:

$$-\frac{\hbar^2}{2m}\,(\phi_0\nabla^2\chi-\chi\nabla^2\phi_0)=\hbar\dot R\,\phi_0\,\partial_R\phi_0=\frac{\hbar\dot R}{2}\,\partial_R\rho .$$

Multiplication by $-2/\hbar$ gives equation (3).

## Route 2: linear response to a vibration

**A different small parameter.** Let the nuclei vibrate about a fixed position,

$$R=R_0+\delta R,\qquad\delta R=u\cos\omega t,\qquad0<\hbar\omega<\Delta .$$

We expand in the amplitude $u$ and keep the frequency finite. To first order,

$$H=H(R_0)+F\,\delta R,\qquad F=\partial_RV\big|_{R_0}.$$

Throughout this route $\phi_n$ and $E_n$ belong to $R_0$, so the basis does not move. Define $\hbar\omega_n=E_n-E_0$ and the real matrix elements $F_n=\langle\phi_n|F|\phi_0\rangle$. All sums run over $n\ge1$.

**The diagonal element goes into the phase.** Write

$$\psi=\exp\Big[-\frac{i}{\hbar}\int_0^t(E_0+F_0\,\delta R)\,dt'\Big]\Big(\phi_0+\sum_nc_n(t)\,\phi_n\Big),$$

with $c_n$ of order $u$. The projection of the Schrödinger equation on $\phi_0$ is then satisfied at first order. Left among the coefficients, $F_0$ would produce a term proportional to $u/\omega$ and obstruct the limit of low frequency. The projection on $\phi_n$ gives

$$i\hbar\,\dot c_n=\hbar\omega_nc_n+F_n\,u\cos\omega t.\tag{7}$$

**The forced solution.** The homogeneous solution of (7), proportional to $e^{-i\omega_nt}$, is a free oscillation of the electron. We take the steady state, in which it is absent. Try $c_n=A\cos\omega t+iB\sin\omega t$. The sine and cosine terms give

$$-\omega A=\omega_nB,\qquad-\hbar\omega B=\hbar\omega_nA+uF_n .$$

Solving for $A$ and $B$, and using $\dot R=-u\omega\sin\omega t$, we find

$$c_n=-\frac{F_n}{\hbar}\,\frac{\omega_n\,\delta R+i\dot R}{\omega_n^2-\omega^2}.\tag{8}$$

No denominator vanishes, since $\hbar\omega<\Delta\le\hbar\omega_n$.

**One part follows the displacement, the other the velocity.** By (8), the state without its overall phase is $\phi_0+\delta R\,\eta_\omega+i\chi_\omega$, with the real functions

$$\eta_\omega=-\sum_n\frac{F_n\,\omega_n\,\phi_n}{\hbar(\omega_n^2-\omega^2)},\qquad\chi_\omega=-\dot R\sum_n\frac{F_n\,\phi_n}{\hbar(\omega_n^2-\omega^2)}.\tag{9}$$

Acting with $H(R_0)-E_0$ multiplies the $n$th term by $\hbar\omega_n$. Therefore, at every frequency in the stated range,

$$[H(R_0)-E_0]\,\chi_\omega=\hbar\dot R\,\eta_\omega.\tag{10}$$

**The current, one transition at a time.** The term $\delta R\,\eta_\omega$ is real and contributes no current at first order in $u$. With $\mathbf w_n=\phi_0\nabla\phi_n-\phi_n\nabla\phi_0$, the current is

$$\mathbf j_\omega=\frac{\hbar}{m}(\phi_0\nabla\chi_\omega-\chi_\omega\nabla\phi_0)=-\frac{\dot R}{m}\sum_n\frac{F_n\,\mathbf w_n}{\omega_n^2-\omega^2}.\tag{11}$$

The stationary equations for $\phi_0$ and $\phi_n$ give $\nabla\cdot\mathbf w_n=-(2m\omega_n/\hbar)\,\phi_0\phi_n$. Inserting this and comparing with (9),

$$\nabla\cdot\mathbf j_\omega=-2\dot R\,\phi_0\,\eta_\omega.\tag{12}$$

The density is $\rho+2\,\delta R\,\phi_0\eta_\omega$, so the right side is minus its time derivative. Continuity holds before any limit in $\omega$ is taken.

**How the derivative of the eigenfunction enters.** Differentiating $(H-E_0)\phi_0=0$ with respect to $R$ gives $(H-E_0)\,\partial_R\phi_0=-(F-\partial_RE_0)\phi_0$. Projection on $\phi_n$ yields

$$\langle\phi_n|\partial_R\phi_0\rangle=-\frac{F_n}{\hbar\omega_n}.\tag{13}$$

The component along $\phi_0$ vanishes by normalisation. These are the coefficients of $\eta_\omega$ at $\omega=0$, so $\eta_0=\partial_R\phi_0$.

**The limit.** Let $\omega\to0$ in the time-independent coefficients $\eta_\omega$ and $\chi_\omega/\dot R$. Then $\chi_\omega$ becomes

$$\chi=-\dot R\sum_n\frac{F_n\,\phi_n}{\hbar\,\omega_n^2},\tag{14}$$

which is orthogonal to $\phi_0$. Equation (10) becomes (1), equation (11) becomes (2), and (12) becomes (3), because $2\phi_0\,\partial_R\phi_0=\partial_R\rho$. Since $R_0$ was arbitrary, the result holds at each position where the gap is open.

**What the limit discards.** Each term of $\chi_\omega$ is the corresponding term of (14) multiplied by $1+\omega^2/(\omega_n^2-\omega^2)$. This factor is largest for the lowest excitation, and the $\phi_n$ are orthonormal, so

$$\|\chi_\omega-\chi\|\le\frac{(\hbar\omega)^2}{\Delta^2-(\hbar\omega)^2}\,\|\chi\|.\tag{15}$$

## Both routes on an ionic chain

**The model.** Take a chain with one anion (O) and one cation (Ti) per cell. Its period is the lattice constant $c=$ 4.034 Å of tetragonal BaTiO₃ (compiled value, listed by Wikipedia). The anion sits at $x=0$ and the cation at $x=c/2+R$. A displacement $R$ common to all cells is a zone-centre optical displacement, described with the anions held fixed. Each sublattice contributes one cosine, with $G=2\pi/c$:

$$V(x,R)=-V_{\rm O}\cos Gx-V_{\rm Ti}\cos G(x-c/2-R).$$

We assume $V_{\rm O}=$ 10 eV and $V_{\rm Ti}=$ 6 eV, and take $m$ to be the free-electron mass. The vibration about $R_0=0$ has an assumed quantum $\hbar\omega=$ 50 meV and an assumed amplitude $u=$ 0.01 Å. The numbers below belong to this model, and the currents are evaluated at $R=0$.

**The displacement makes the potential slide.** Put $W=V_{\rm O}-V_{\rm Ti}$ and let a prime denote $\partial_x$. Then $V(x,0)=-W\cos Gx$, and

$$F=V_{\rm Ti}\,G\sin Gx=\kappa\,V'(x,0),\qquad\kappa=\frac{V_{\rm Ti}}{W}.$$

To first order $V(x,R)=V(x+\kappa R,0)$. The potential moves against the cations, with velocity $v=-\kappa\dot R$, where $\kappa=$ 1.5.

The perturbation has the period of the chain, so it couples the lowest zone-centre state to other zone-centre states. We may therefore work on one cell with periodic boundaries, with $\int_0^c\rho\,dx=1$. The sliding gives $\partial_R\phi_0=\kappa\phi_0'$.

**Continuity leaves a constant open.** Equation (3) reads $j'=v\rho'$, so $j=v\rho+C$. A hard wall would fix $C$ through $j=0$, but the chain has no wall. The constant has to come from $\chi$.

**Route 1 fixes it through periodicity.** The ground state has no node, so we can write $\chi=\phi_0S/\hbar$ with $S(x)$ periodic. Equation (2) becomes $j=\rho S'/m$. The choice $C=0$ would need $S=mvx$ plus a constant, which is not periodic. Imposing $\int_0^c(j/\rho)\,dx=0$ gives

$$j(x)=v\Big[\rho(x)-\frac fc\Big],\qquad f=\frac{c^2}{\int_0^cdx/\rho}.\tag{16}$$

The Cauchy–Schwarz inequality gives $0<f\le1$. The mean velocity of the electron is $\int_0^cj\,dx=v(1-f)$, so this state lags behind the potential.

**Route 2 fixes it through a sum.** Let $D_n=\langle\phi_n|\phi_0'\rangle$. Integration by parts gives $\int_0^cw_n\,dx=-2D_n$, and (13) gives $F_n=-\kappa\hbar\omega_nD_n$. The integral of (11) at $\omega\to0$ is then

$$\int_0^cj\,dx=v\,\frac{2\hbar}{m}\sum_n\frac{D_n^2}{\omega_n}.\tag{17}$$

**The two values.** Diagonalising $H$ in the plane waves $e^{ilGx}$ with $|l|\le6$ gives $\Delta=$ 9.90 eV. The integral in (16) gives $1-f=$ 0.28238, and the sum (17) gives the mean velocity as 0.28238 times $v$. The local value of $cj/v$ is 1.16 at the anion and −0.364 at the cation, so the current reverses direction within the cell.

**A filled band needs one more step.** Bloch states at general wave number $k$ are complex, so (1) does not apply to them as written. The periodic perturbation conserves $k$, however. In one dimension bands can touch at the zone centre or the zone edge and nowhere else, and the gap at the edge is 3.95 eV. The lowest band is thus isolated, and the expansion (4) applies at each $k$, with $a(s)$ now a phase factor. Its first-order current depends on the instantaneous velocity, so we can read it from uniform sliding.

Let $\psi_q$ be a Bloch state of $V(x,0)$, normalised on one cell, with energy $E(q)$, density $\rho_q$ and uniform current $(\hbar c)^{-1}dE/dq$. A Galilean transformation gives the solution in the potential $V(x-vt,0)$:

$$\psi=\exp\Big\{\frac{i}{\hbar}\Big[mvx-\Big(E(q)+\frac{mv^2}{2}\Big)t\Big]\Big\}\,\psi_q(x-vt).$$

Its conserved wave number is $k=q+mv/\hbar$, and its current is $v\rho_q+(\hbar c)^{-1}dE/dq$. To first order in $v$ at fixed $k$,

$$j_k=\frac{1}{\hbar c}\frac{dE}{dk}+v\Big[\rho_k-\frac{m}{\hbar^2c}\frac{d^2E}{dk^2}\Big].\tag{18}$$

At $k=0$, comparison with (16) identifies $f$ with $(m/\hbar^2)\,d^2E/dk^2$, the ratio of $m$ to the band mass. It equals 0.718.

**The charge that the vibration carries.** Fill the band with two independent electrons per cell. Both derivatives of the periodic function $E(k)$ average to zero over the zone, so the filled band moves at the full velocity $v$. Its electric current, averaged over a cell, is

$$I=-\frac{2ev}{c}=Z_{\rm el}\,\frac{e\dot R}{c},\qquad Z_{\rm el}=2\kappa .$$

The electronic part of the cation's dynamical charge is $Z_{\rm el}=$ 3.0. It is positive because the electrons move against the cation. The amplitude of $I$ is 9.05 × 10⁻⁸ A. Displacing the anions instead gives, by the same steps, $-2V_{\rm O}/W$. The two values add to $-2$, the charge in units of $e$ that the band carries under a rigid translation.

## What each route assumes

**Common premises.** Both routes treat $R(t)$ as prescribed and need a nondegenerate level with a gap. Both use a real Hamiltonian, which allows a real $\phi_0$ with no current of its own and makes the velocity term imaginary. Both use a multiplicative potential, which cancels in the divergence of (2) and in that of $\mathbf w_n$.

**Route 1 assumes slow motion and allows a large displacement.** The gap must stay open along the whole path. The path must have three continuous derivatives, because $\Phi_1$ contains $dR/ds$, $\Phi_2$ contains $d^2R/ds^2$, and the error estimate contains $\partial_s\Phi_2$. By (6), the correction is small when $\hbar|\dot R|\,\|\partial_R\phi_0\|\ll\Delta$. For the zone-centre state of the chain at peak speed, $\|\chi\|=$ 3.2 × 10⁻⁵. No excited state has to be known, since (1) is a single inhomogeneous equation.

**Route 1 also assumes a prepared initial state.** The electron must start in $\phi_0+i\chi$, which is $\phi_0$ if the nuclei start from rest. If it starts in $\phi_0$ while $\dot R\ne0$, the mismatch $-i\chi$ evolves unitarily and keeps its norm. That mismatch is of the same order as the correction itself.

**Route 2 assumes a small displacement and allows a finite frequency.** It drops terms of order $u^2$ and uses the completeness of the eigenfunctions at $R_0$. By (8) and (9), the norm of the admixture is at most $u\|\eta_\omega\|$, which is 0.0064 for the zone-centre state of the chain. The absence of free oscillations takes the place of the prepared initial state. Equations (10) to (12) hold for all $\hbar\omega<\Delta$. Slowness enters in the last step, where (15) limits the relative change of $\chi$ to 2.5 × 10⁻⁵ for that state.

**Where they meet.** Route 1 keeps all orders in the displacement and the first order in the velocity. Route 2 keeps the first order in the displacement and all orders in the frequency below the gap. For a vibration that is both small and slow the two sets of premises hold together, and both routes give (1), (2) and (3).